# Semi-implicit Fourier steps for Cahn–Hilliard separation in a model silicate: verification in Python

```python
"""Periodic one-dimensional Cahn-Hilliard equation for a model silicate.

Result under test: the stabilized semi-implicit Fourier step
  (new-c)/dt = -M K [f'(c) + S(new-c) + kappa K new],  K = -d2/dx2,
conserves mean c, lowers E = <f(c) + kappa/2 (dc/dx)^2> when S >= max f''/2,
and for small dt gives growth rates -M k^2 (f''(c0) + kappa k^2).
c: hafnia fraction on cation sites; f: regular-solution energy per site;
W: mixing energy; kappa: gradient coefficient; M: mobility; S: stabilizer.
Units: nm, eV, s, K. Material parameters are rough assumed values.
"""
import numpy as np
from scipy import constants, integrate, optimize

KB = constants.k / constants.e
T = 1300.0
KT = KB * T
W = 0.40
KAPPA = 0.04
C0 = 0.40
DIFF = 0.10
M = DIFF * C0 * (1 - C0) / KT
S = 4.0
LENGTH = 24.0
SITE_VOLUME = 0.043
rng = np.random.default_rng(7)


def f(c):
    return KT * (c * np.log(c) + (1 - c) * np.log(1 - c)) + W * c * (1 - c)


def df(c):
    return KT * np.log(c / (1 - c)) + W * (1 - 2 * c)


def d2f(c):
    return KT / (c * (1 - c)) - 2 * W


def k_squared(n, length):
    return (2 * np.pi * np.fft.rfftfreq(n, length / n)) ** 2


def energy(c, length):
    n = len(c)
    weight = np.full(n // 2 + 1, 2.0)
    weight[0] = weight[-1] = 1.0
    power = np.abs(np.fft.rfft(c) / n) ** 2
    return np.mean(f(c)) + KAPPA / 2 * np.sum(
        weight * k_squared(n, length) * power)


def potential(c, length):
    k2 = k_squared(len(c), length)
    return df(c) + KAPPA * np.fft.irfft(k2 * np.fft.rfft(c), len(c))


def make_step(n, length, dt, stabilizer=S):
    k2 = k_squared(n, length)
    keep = 1 + dt * M * k2 * stabilizer
    push = dt * M * k2
    divide = 1 + dt * M * k2 * (stabilizer + KAPPA * k2)

    def step(c):
        top = keep * np.fft.rfft(c) - push * np.fft.rfft(df(c))
        return np.fft.irfft(top / divide, n)
    return step


def march(c, length, dt, steps):
    step = make_step(len(c), length, dt)
    for _ in range(steps):
        c = step(c)
    return c


def sigma(k):
    return -M * k**2 * (d2f(C0) + KAPPA * k**2)


def numerical_rate(k, dt):
    gain = 1 + sigma(k) * dt / (1 + dt * M * k**2 * (S + KAPPA * k**2))
    return np.log(gain) / dt


curv = d2f(C0)
assert curv < 0
k_fast = np.sqrt(-curv / (2 * KAPPA))
k_cut = np.sqrt(-curv / KAPPA)
rate_fast = M * curv**2 / (4 * KAPPA)
best = optimize.minimize_scalar(lambda k: -sigma(k), bounds=(0.01, k_cut),
                                method="bounded", options={"xatol": 1e-9})
assert abs(best.x / k_fast - 1) < 1e-5
assert abs(-best.fun / rate_fast - 1) < 1e-9

# Chemical potential against a finite-difference derivative of the energy.
n_small, l_small = 64, 6.0
x_small = np.arange(n_small) * l_small / n_small
q = 2 * np.pi / l_small
c_test = C0 + 0.05 * np.cos(q * x_small) + 0.02 * np.cos(2 * q * x_small + 0.4)
mu = potential(c_test, l_small)
for j in (0, 13, 40):
    bump = np.zeros(n_small)
    bump[j] = 1e-5
    slope = (energy(c_test + bump, l_small)
             - energy(c_test - bump, l_small)) / 2e-5 * n_small
    assert abs(slope - mu[j]) < 1e-6

# Energy loss in a short step against the continuous dissipation law.
kk = np.sqrt(k_squared(n_small, l_small))
mu_x = np.fft.irfft(1j * kk * np.fft.rfft(mu), n_small)
dt_tiny = 1e-5
loss = energy(c_test, l_small) - energy(
    make_step(n_small, l_small, dt_tiny)(c_test), l_small)
assert abs(loss / (dt_tiny * M * np.mean(mu_x**2)) - 1) < 0.01

# In a long step the loss must exceed the dissipation term alone.
dt_long = 0.5
c_next = make_step(n_small, l_small, dt_long)(c_test)
delta = c_next - c_test
w = (df(c_test) + S * delta
     + potential(c_next, l_small) - df(c_next))
w_x = np.fft.irfft(1j * kk * np.fft.rfft(w), n_small)
assert (energy(c_test, l_small) - energy(c_next, l_small)
        >= dt_long * M * np.mean(w_x**2))

# Growth rates measured with the nonlinear integrator at tiny amplitude.
n_rate = 256
x_rate = np.arange(n_rate) * LENGTH / n_rate
modes = np.arange(2, 13)
k_modes = 2 * np.pi * modes / LENGTH
c_start = np.full(n_rate, C0)
for k in k_modes:
    c_start += 1e-7 * np.cos(k * x_rate + rng.uniform(0, 2 * np.pi))
measured = {}
for dt, steps in ((0.0005, 4000), (1.0, 3)):
    c_end = march(c_start, LENGTH, dt, steps)
    ratio = np.abs(np.fft.rfft(c_end)[modes] / np.fft.rfft(c_start)[modes])
    measured[dt] = np.log(ratio) / (dt * steps)
    # Rounding and quadratic mode coupling are far below this tolerance.
    error = np.abs(measured[dt] - numerical_rate(k_modes, dt))
    assert np.max(error) < 1e-4 * rate_fast
rate_error = np.max(np.abs(measured[0.0005] - sigma(k_modes))) / rate_fast
assert rate_error < 0.01

# Nonlinear solution against a stiff high-order time integrator.
k2_small = k_squared(n_small, l_small)


def right_side(_, c):
    return np.fft.irfft(-M * k2_small * np.fft.rfft(potential(c, l_small)),
                        n_small)


reference = integrate.solve_ivp(right_side, (0, 12), c_test, method="Radau",
                                rtol=1e-8, atol=1e-10)
assert reference.success
errors = [np.max(np.abs(march(c_test, l_small, dt, round(12 / dt))
                        - reference.y[:, -1])) for dt in (0.004, 0.002)]
order_ratio = errors[0] / errors[1]
assert 1.8 < order_ratio < 2.2

# Coexistence and interface energy against a relaxed slab.
c_spin = (1 - np.sqrt(1 - 2 * KT / W)) / 2
assert abs(d2f(c_spin)) < 1e-10
c_b = optimize.brentq(df, 1e-8, c_spin)
gamma_v = integrate.quad(
    lambda c: np.sqrt(2 * KAPPA * max(f(c) - f(c_b), 0.0)),
    c_b, 1 - c_b, epsabs=1e-10)[0]
l_slab, n_slab = 12.0, 256
x_slab = np.arange(n_slab) * l_slab / n_slab
half = l_slab * (C0 - c_b) / (1 - 2 * c_b) / 2
shape = (np.tanh((x_slab - 6 + half) / 0.3)
         - np.tanh((x_slab - 6 - half) / 0.3)) / 2
slab = march(c_b + (1 - 2 * c_b) * shape, l_slab, 0.05, 4000)
assert abs(slab[0] - c_b) < 1e-5
assert abs(slab[n_slab // 2] - 1 + c_b) < 1e-5
slab_gamma = l_slab * (energy(slab, l_slab) - f(c_b)) / 2
assert abs(slab_gamma / gamma_v - 1) < 1e-3

# Without stabilizer, a stable phase has a finite step limit.
curv_b = d2f(c_b)
dt_limit = 8 * KAPPA / (M * curv_b**2)
l_wave = 2 * np.pi / np.sqrt(curv_b / (2 * KAPPA))
ripple = c_b + 1e-4 * np.cos(2 * np.pi * np.arange(64) / 64)
for factor, stabilizer, rises in ((0.9, 0, False), (2, 0, True), (2, S, False)):
    after = make_step(64, l_wave, factor * dt_limit, stabilizer)(ripple)
    assert (energy(after, l_wave) > energy(ripple, l_wave)) == rises


# The anneal, with all conservation and stability conditions recorded.
phases = rng.uniform(0, 2 * np.pi, 24)
MODE = 8


def anneal(n, dt, duration):
    x = np.arange(n) * LENGTH / n
    c = np.full(n, C0)
    for m, phase in enumerate(phases, 1):
        c += 0.002 * np.cos(2 * np.pi * m * x / LENGTH + phase)
    start_mean = c.mean()
    step = make_step(n, LENGTH, dt)
    energies = [energy(c, LENGTH)]
    amplitudes = [2 * abs(np.fft.rfft(c)[MODE]) / n]
    drift, low, high = 0.0, c.min(), c.max()
    for _ in range(round(duration / dt)):
        c = step(c)
        energies.append(energy(c, LENGTH))
        amplitudes.append(2 * abs(np.fft.rfft(c)[MODE]) / n)
        drift = max(drift, abs(c.mean() - start_mean))
        low, high = min(low, c.min()), max(high, c.max())
    needed = max(d2f(low), d2f(high)) / 2
    assert 0 < low < high < 1 and needed <= S
    assert drift < 1e-12
    # The allowance is for rounding in the summed energy only.
    assert np.max(np.diff(energies)) < 1e-14
    return c, np.array(energies), np.array(amplitudes), drift, needed


DT = 0.005
film, energies, amps, drift, needed = anneal(512, DT, 60)
coarse = anneal(256, DT, 60)[0]
grid_error = np.max(np.abs(film[::2] - coarse))
assert grid_error < 2e-3
assert film.min() < c_spin and film.max() > 1 - c_spin
large_film, large_energies, _, _, _ = anneal(256, 1.0, 600)
k8 = 2 * np.pi * MODE / LENGTH
early_rate = np.log(amps[round(5 / DT)] / amps[0]) / 5
assert abs(early_rate / sigma(k8) - 1) < 0.15
times = np.arange(len(amps)) * DT
linear = amps[0] * np.exp(numerical_rate(k8, DT) * times)
failure_time = times[np.argmax(np.abs(amps / linear - 1) > 0.2)]
assert failure_time > 0
domains = np.count_nonzero((film > 0.5) != (np.roll(film, 1) > 0.5)) // 2

# Thermal noise: Langevin ensembles test equilibrium and unstable growth.


def noisy_variance(k, curvature, start, reduced_time):
    growth = -M * k**2 * (curvature + KAPPA * k**2)
    dt = 0.005 / abs(growth)
    a = rng.normal(0, np.sqrt(start), 40000)
    for _ in range(round(reduced_time / 0.005)):
        a += growth * a * dt + np.sqrt(2 * M * k**2 * KT * dt) \
            * rng.normal(size=a.size)
    return np.mean(a**2)


stiff = d2f(0.1) + KAPPA * k_fast**2
weight_sum = integrate.quad(lambda a: np.exp(-stiff*a*a/(2*KT)), -8, 8)[0]
boltzmann = integrate.quad(
    lambda a: a*a*np.exp(-stiff*a*a/(2*KT)), -8, 8)[0] / weight_sum
# Sampling error is below one percent and time-step error is similar.
assert abs(noisy_variance(k_fast, d2f(0.1), 0.01, 5) / boltzmann - 1) < 0.04
alloy_var = C0 * (1 - C0)
sites = rng.random((20000, 100)) < C0
wave = np.sqrt(2 / 100) * np.cos(2 * np.pi * 7 * np.arange(100) / 100)
assert abs(np.var(sites @ wave) / alloy_var - 1) < 0.05
noise_var = 2 * KT / -curv
expected = (alloy_var + noise_var) * np.exp(2) - noise_var
assert abs(noisy_variance(k_fast, curv, alloy_var, 1) / expected - 1) < 0.04
noise_lead = np.log(1 + noise_var / alloy_var) / (2 * rate_fast)

# Misfit strain: minimize isotropic elastic energy with fixed lateral size.
BIAXIAL, POISSON, MISFIT = 120.0, 0.2, 0.04
young = BIAXIAL * (1 - POISSON)
lame = young * POISSON / ((1 + POISSON) * (1 - 2 * POISSON))
shear = young / (2 * (1 + POISSON))
elastic_min = optimize.minimize_scalar(
    lambda e: lame / 2 * (e - 2 * MISFIT)**2
    + shear * (e**2 + 2 * MISFIT**2)).fun
assert abs(elastic_min / (BIAXIAL * MISFIT**2) - 1) < 1e-7
site_modulus = BIAXIAL * 1e9 * SITE_VOLUME * 1e-27 / constants.e
strain_curv = 2 * site_modulus * MISFIT**2
strained = curv + strain_curv
strained_ratio = (strained / curv)**2 if strained < 0 else 0.0
critical_misfit = np.sqrt(-curv / (2 * site_modulus))

# Discrete cation sites: diagonalize a nearest-neighbour ring.
spacing = SITE_VOLUME ** (1 / 3)
ring_n = 1000
eye = np.eye(ring_n)
ring = (2 * eye - np.roll(eye, 1, 0) - np.roll(eye, -1, 0)) / spacing**2
ring_values, ring_vectors = np.linalg.eigh(
    -M * (curv * ring + KAPPA * ring @ ring))
peak = np.argmax(np.abs(np.fft.rfft(ring_vectors[:, -1])))
lattice_wave = np.pi * spacing / np.arcsin(k_fast * spacing / 2)
# The finite ring permits only whole numbers of waves.
assert abs(ring_n * spacing / peak / lattice_wave - 1) < 0.006
assert abs(ring_values[-1] / rate_fast - 1) < 1e-3

THICKNESS, T_USE, ACTIVATION = 4.0, 400.0, 3.0
depth_ratio = np.max(sigma(np.arange(1, 9) * np.pi / THICKNESS)) / rate_fast
mobility_ratio = c_b * (1 - c_b) / alloy_var
kt_use = KB * T_USE
curv_use = kt_use / alloy_var - 2 * W
log_diff_use = np.log(DIFF) - ACTIVATION * (1 / kt_use - 1 / KT)
log_rate_use = (log_diff_use + np.log(alloy_var / kt_use)
                + np.log(curv_use**2 / (4 * KAPPA)))

print(f"Anneal temperature: {T:.0f} K; kT: {KT:.4f} eV")
print(f"Mixing energy W: {W:.2f} eV; critical T: {W/(2*KB):.0f} K")
print(f"Gradient coefficient: {KAPPA:.3f} eV nm^2")
print(f"Mean hafnia fraction: {C0:.2f}")
print(f"Assumed diffusivity: {DIFF:.2f} nm^2/s")
print(f"Mobility: {M:.4f} nm^2/(eV s)")
print(f"Box length: {LENGTH:.1f} nm; grid points: {len(film)}")
print(f"Time step: {DT:.3f} s; stabilizer: {S:.1f} eV")
print(f"Curvature at mean: {curv:.4f} eV")
print(f"Fastest wave number: {k_fast:.4f} 1/nm; cutoff: {k_cut:.4f} 1/nm")
print(f"Fastest wavelength: {2*np.pi/k_fast:.3f} nm"
      f" = {20*np.pi/k_fast:.2f} angstrom")
print(f"Fastest rate: {rate_fast:.5f} 1/s; e-fold time: {1/rate_fast:.2f} s")
for m in (4, 8, 12):
    i = m - 2
    print(f"Mode {m}: k {k_modes[i]:.4f} 1/nm; predicted"
          f" {sigma(k_modes[i]):.5f}, measured {measured[0.0005][i]:.5f} 1/s")
print(f"Largest rate error / fastest rate: {100*rate_error:.3f} percent")
print(f"Mode 8 rate in first 5 s of anneal: {early_rate:.5f} 1/s")
print(f"Mode 8 numerical rate at 0.005 s step:"
      f" {numerical_rate(k8, DT):.5f} 1/s")
print(f"Mode 8 differs 20 percent from linear law at: {failure_time:.2f} s")
print(f"Time-error ratio on halving step: {order_ratio:.3f}")
for t in (0, 20, 40, 60):
    print(f"Energy per site at {t} s: {energies[round(t/DT)]:.7f} eV")
print(f"Largest mean-composition drift: {drift:.2e}")
print(f"Least negative one-step energy change: {np.max(np.diff(energies)):.2e} eV")
print(f"Stabilizer sufficient for visited compositions: {needed:.3f} eV")
print(f"Final composition range: {film.min():.4f} to {film.max():.4f}")
print(f"Hafnia-rich domains at 60 s: {domains}")
print(f"Grid-refinement composition difference: {grid_error:.2e}")
print(f"Spinodal fractions: {c_spin:.4f} and {1-c_spin:.4f}")
print(f"Coexisting fractions: {c_b:.4f} and {1-c_b:.4f}")
print(f"Interface energy: {gamma_v/SITE_VOLUME:.4f} eV/nm^2")
print(f"Unstabilized step limit at coexistence: {dt_limit:.4f} s")
print(f"Mode 8 rate with 1 s step: {measured[1.0][6]:.5f} 1/s")
print(f"Energy change, 600 s run with 1 s steps:"
      f" {large_energies[-1]-large_energies[0]:.6f} eV/site")
print(f"Noise source / random-alloy variance: {noise_var/alloy_var:.3f}")
print(f"Time lead from thermal noise: {noise_lead:.2f} s")
print(f"Assumed misfit: {MISFIT:.3f}; biaxial modulus: {BIAXIAL:.0f} GPa")
print(f"Site volume: {SITE_VOLUME:.3f} nm^3")
print(f"Strain addition to curvature: {strain_curv:.4f} eV")
print(f"Unrelaxed-strain rate / stress-free rate: {strained_ratio:.3f}")
print(f"Misfit that stops growth: {critical_misfit:.4f}")
print(f"Site spacing: {spacing:.3f} nm; lattice wave: {lattice_wave:.3f} nm")
print(f"Film thickness: {THICKNESS:.1f} nm; best depth rate / fastest:"
      f" {depth_ratio:.3f}")
print(f"Mobility factor c(1-c), coexistence / mean: {mobility_ratio:.3f}")
print(f"Use temperature: {T_USE:.0f} K; activation: {ACTIVATION:.1f} eV")
print(f"log10(growth time / s) at use: {-log_rate_use/np.log(10):.1f}")
print("PASS")
```

Running it gives:

```
Anneal temperature: 1300 K; kT: 0.1120 eV
Mixing energy W: 0.40 eV; critical T: 2321 K
Gradient coefficient: 0.040 eV nm^2
Mean hafnia fraction: 0.40
Assumed diffusivity: 0.10 nm^2/s
Mobility: 0.2142 nm^2/(eV s)
Box length: 24.0 nm; grid points: 512
Time step: 0.005 s; stabilizer: 4.0 eV
Curvature at mean: -0.3332 eV
Fastest wave number: 2.0409 1/nm; cutoff: 2.8863 1/nm
Fastest wavelength: 3.079 nm = 30.79 angstrom
Fastest rate: 0.14868 1/s; e-fold time: 6.73 s
Mode 4: k 1.0472 1/nm; predicted 0.06798, measured 0.06795 1/s
Mode 8: k 2.0944 1/nm; predicted 0.14826, measured 0.14797 1/s
Mode 12: k 3.1416 1/nm; predicted -0.13016, measured -0.12956 1/s
Largest rate error / fastest rate: 0.402 percent
Mode 8 rate in first 5 s of anneal: 0.14455 1/s
Mode 8 numerical rate at 0.005 s step: 0.14536 1/s
Mode 8 differs 20 percent from linear law at: 32.25 s
Time-error ratio on halving step: 1.976
Energy per site at 0 s: 0.0206111 eV
Energy per site at 20 s: 0.0204288 eV
Energy per site at 40 s: 0.0160456 eV
Energy per site at 60 s: 0.0140613 eV
Largest mean-composition drift: 4.44e-16
Least negative one-step energy change: -2.94e-09 eV
Stabilizer sufficient for visited compositions: 1.161 eV
Final composition range: 0.0373 to 0.9345
Hafnia-rich domains at 60 s: 6
Grid-refinement composition difference: 5.43e-10
Spinodal fractions: 0.1684 and 0.8316
Coexisting fractions: 0.0348 and 0.9652
Interface energy: 0.7016 eV/nm^2
Unstabilized step limit at coexistence: 0.2329 s
Mode 8 rate with 1 s step: 0.02967 1/s
Energy change, 600 s run with 1 s steps: -0.011530 eV/site
Noise source / random-alloy variance: 2.802
Time lead from thermal noise: 4.49 s
Assumed misfit: 0.040; biaxial modulus: 120 GPa
Site volume: 0.043 nm^3
Strain addition to curvature: 0.1031 eV
Unrelaxed-strain rate / stress-free rate: 0.477
Misfit that stops growth: 0.0719
Site spacing: 0.350 nm; lattice wave: 3.010 nm
Film thickness: 4.0 nm; best depth rate / fastest: 0.889
Mobility factor c(1-c), coexistence / mean: 0.140
Use temperature: 400 K; activation: 3.0 eV
log10(growth time / s) at use: 25.9
PASS
```
